# Evanescent Decay of Metal-Induced Gap States in a Two-Band Model

At a metal–semiconductor contact, electrons of the metal can have energies inside the semiconductor's band gap. They cannot propagate there, but their wave functions have tails, called metal-induced gap states. Charge held in these tails contributes to the interface dipole and so to the contact barrier. This problem asks how fast the tails decay.

The semiconductor fills $x>0$, and $x$ is the contact normal. Energy $E$ is measured from midgap, so the band edges are $E_c=+\Delta$ and $E_v=-\Delta$, with $\Delta=E_g/2$. The wave number $k$ along $x$ is measured from the common extremum of the two bands. Until part (g) the in-plane wave vector is zero. There is no electric field, and electrons interact only through the mean potential that forms the bands. Near the gap the envelope has two components, $u$ (conduction) and $w$ (valence), governed by

$$H(k)=\begin{pmatrix}\Delta & \hbar v k\\ \hbar v k & -\Delta\end{pmatrix},$$

where $v$ is a real velocity that measures the coupling of the bands. Lengths are in nm, energies in eV and masses in units of the free-electron mass $m_0$.

## (a) Find the dispersion and the band-edge masses.

**Solution.** An eigenvalue makes the determinant of $H-E$ vanish:

$$(\Delta-E)(-\Delta-E)-(\hbar vk)^2=0 .$$

The first product is $E^2-\Delta^2$, so

$$E^2=\Delta^2+(\hbar vk)^2. \tag{1}$$

This has the form of the relativistic energy–momentum relation, with $\Delta$ in the place of the rest energy. For $\hbar v|k|\ll\Delta$, expanding the square root gives

$$E=\pm\Delta\sqrt{1+\frac{(\hbar vk)^2}{\Delta^2}}\simeq\pm\left[\Delta+\frac{(\hbar vk)^2}{2\Delta}\right].$$

The mass $m$ is defined by writing the second term as $\hbar^2k^2/2m$. For the valence band this is the positive hole mass, since the band curves downward. Hence $1/m=v^2/\Delta$, or

$$m=\frac{\Delta}{v^2}=\frac{E_g}{2v^2},\qquad (\hbar v)^2=\frac{\hbar^2E_g}{2m}. \tag{2}$$

Both edges have the same mass. The model has two parameters, which may be taken as $E_g$ and $v$ or as $E_g$ and $m$.

## (b) What solutions exist at an energy inside the gap, and why does the metal matter?

**Solution.** For $|E|<\Delta$, equation (1) requires $k^2<0$. Put $k=i\kappa$ with $\kappa>0$, so that $e^{ikx}=e^{-\kappa x}$. Then $k^2=-\kappa^2$ and

$$(\hbar v\kappa)^2=\Delta^2-E^2. \tag{3}$$

The other root, $k=-i\kappa$, grows with $x$. In an infinite crystal each root diverges on one side, so neither is allowed. In a half-crystal the decaying one can be kept.

The first row of $(H-E)\psi=0$ fixes the ratio of its components:

$$(\Delta-E)u+i\hbar v\kappa\,w=0\quad\Rightarrow\quad \frac wu=\frac{i(\Delta-E)}{\hbar v\kappa}=i\sqrt{\frac{\Delta-E}{\Delta+E}} . \tag{4}$$

The last form uses (3). Near $E_c$ the tail is mostly conduction-like, near $E_v$ mostly valence-like, and at midgap the weights are equal. The full wave function is the envelope times lattice-periodic functions, so the density is $e^{-2\kappa x}$ times a function with the period of the lattice.

The velocity operator is $\hbar^{-1}\partial H/\partial k=v\sigma_x$, where $\sigma_x$ exchanges the components. The current is therefore $v(u^*w+w^*u)$. It vanishes for the tail, because $w/u$ is imaginary.

Now suppose the half-crystal ends at an impenetrable wall. No current may cross the wall, so a linear boundary condition has the form $w/u=i\beta$ with $\beta$ real. Equation (4) can meet it at one energy if $\beta>0$ and at none if $\beta<0$. A bare surface thus has at most one gap level in this model.

Replace the wall by a metal, described by the same kind of two-component equation with the same $v$ but with its bands shifted so that $E$ lies inside one of them. A wave with spinor $s_{\rm in}$ arrives, a wave $r\,s_{\rm r}$ is reflected, and a tail $A\,s_{\rm t}$ enters the semiconductor. Continuity of both components at $x=0$ demands

$$s_{\rm in}+r\,s_{\rm r}=A\,s_{\rm t}.$$

These are two equations for the two unknowns $r$ and $A$. The spinor $s_{\rm r}$ carries current and $s_{\rm t}$ does not, so they are linearly independent and a solution exists at every such energy. Moreover $A\ne0$, because $s_{\rm in}$ and $s_{\rm r}$ carry opposite currents and cannot cancel. The metal therefore turns at most one gap level into a continuum. Its properties enter $A$, but not $\kappa$.

## (c) Express $\kappa(E)$ through the gap and the mass, and find its maximum.

**Solution.** Divide (3) by $(\hbar v)^2$ and insert (2):

$$\kappa^2=\frac{2m}{\hbar^2E_g}\left(\Delta^2-E^2\right)=\frac{2m}{\hbar^2}\,\frac{(E_c-E)(E-E_v)}{E_g}. \tag{5}$$

The second form follows from $\Delta^2-E^2=(\Delta-E)(\Delta+E)$. The derivative

$$\frac{d\kappa^2}{dE}=-\frac{4mE}{\hbar^2E_g}$$

is positive below midgap, zero at $E=0$ and negative above. So $\kappa^2$, and with it $\kappa$, has a single maximum, at midgap. Setting $E=0$ and $\Delta^2=E_g^2/4$ gives

$$\boxed{\;\kappa_0=\frac{\sqrt{mE_g/2}}{\hbar}=\frac{E_g}{2\hbar v},\qquad \kappa(E)=\kappa_0\sqrt{1-\left(\frac{2E}{E_g}\right)^2}\;} \tag{6}$$

In Hartree atomic units $\kappa_0=\sqrt{mE_g/2}$. The shortest density decay length is

$$\ell=\frac1{2\kappa_0}=\frac{\hbar}{\sqrt{2mE_g}} .$$

The maximum arises because the tail belongs to both bands. The decay constant must vanish at each edge, where the tail joins a propagating state, and exchanging the bands leaves (5) unchanged.

How $\kappa_0$ varies with the gap depends on what is held fixed. At fixed mass it grows as $\sqrt{E_g}$. At fixed interband velocity it grows as $E_g$, because the mass (2) then rises with the gap.

## (d) Evaluate the result for AlN, and compare it with a one-band estimate.

Consider a metal on the $c$-plane of AlN, with rough typical values $E_g=6$ eV and $m=0.3\,m_0$ along the $c$ axis.

**Solution.** With $\hbar^2/m_0=0.0762$ eV nm²,

$$\kappa_0=\sqrt{\frac{0.3\times6/2}{0.0762}}\ \text{nm}^{-1}=3.44\ \text{nm}^{-1},$$

which is 0.182 per bohr. The density decay length is $\ell=1/(2\times3.44)=0.145$ nm. At $E=1.5$ eV, halfway from midgap to the conduction edge, the square root in (6) is $\sqrt{1-0.25}=0.866$ and $\kappa=2.98$ nm⁻¹. The curve is flat near its top and steep near the edges.

A one-band estimate treats the gap as a barrier of height $\delta=E_c-E$ and gives $\kappa_1=\sqrt{2m\delta}/\hbar$. Since $E-E_v=E_g-\delta$, equation (5) becomes

$$\kappa^2=\frac{2m\delta}{\hbar^2}\left(1-\frac{\delta}{E_g}\right)=\kappa_1^2\left(1-\frac{\delta}{E_g}\right).$$

Close to the edge the two agree: at $\delta=0.01$ eV they are 0.2804 and 0.2806 nm⁻¹. At midgap $\delta=E_g/2$, and the one-band value is too large by $\sqrt2$: 4.86 instead of 3.44 nm⁻¹. The one-band formula also keeps rising towards the valence edge, where the decay constant should return to zero.

## (e) Does the result survive on a lattice, and can the decay be seen without complex $k$?

Take a chain of period $a$ with two sites per cell, of energies $+\Delta$ and $-\Delta$, and equal hopping $t$ between neighbours.

**Solution.** Let $A$ and $B$ be the amplitudes on the two sites of a cell. Each site couples to one neighbour in its own cell and one in an adjacent cell:

$$(E-\Delta)A=t(1+e^{-ika})B,\qquad (E+\Delta)B=t(1+e^{ika})A .$$

Multiplying the equations and cancelling $AB$ gives

$$E^2-\Delta^2=t^2(2+2\cos ka)=4t^2\cos^2(ka/2).$$

The band edges lie at $k=\pi/a$. With $k=\pi/a+q$, the right side is $4t^2\sin^2(qa/2)$, which tends to $(taq)^2$ for small $q$. Comparison with (1) identifies $\hbar v=ta$. In the gap $q=i\kappa$, and $\sin^2(i\kappa a/2)=-\sinh^2(\kappa a/2)$. Hence

$$\sinh\frac{\kappa a}2=\frac{\sqrt{\Delta^2-E^2}}{2t}=\frac{\kappa_Da}2, \tag{7}$$

where $\kappa_D$ is the continuum value (6). Since $\sinh$ is increasing, the peak stays at midgap. Using $\sinh^{-1}y\simeq y-y^3/6$, the lattice lowers $\kappa$ by the relative amount $(\kappa_Da)^2/24$ at leading order.

Without a metal this chain has no gap level. Its Hamiltonian is $D+T$, where $D$ holds the site energies and $T$ the hopping. Hopping connects sites of opposite energy, so $DT+TD=0$ and $(D+T)^2=\Delta^2+T^2$. Every level therefore satisfies $|E|\ge\Delta$. For a 40-cell chain with $a=0.25$ nm, the level nearest midgap lies 3.003 eV from it, just outside the gap.

Now join the chain to a metal, represented by a half-infinite chain with hopping $t$ and one site energy. The local density of states in a cell is $-\mathrm{Im}\,G/\pi$ summed over its two sites, where $G$ is the diagonal element of the Green function at real energy. No complex wave number enters. With $a=0.25$ nm, roughly one Al–N double layer, the midgap density is 0.0396 eV⁻¹ in cell 1 and $4.98\times10^{-5}$ eV⁻¹ in cell 5, which is 1.0 nm further in. Thus

$$\kappa=\frac{1}{2\times1.0\ \text{nm}}\ln\frac{0.0396}{4.98\times10^{-5}}=3.34\ \text{nm}^{-1}.$$

Equation (7) gives the same value, 2.85% below the continuum result. A second metal, with its site energy raised by 2 eV and its coupling to the semiconductor halved, lowers the density in cell 1 to 0.0146 eV⁻¹ but leaves $\kappa$ at 3.34 nm⁻¹.

On a fine chain with $a=0.02$ nm, the decay was extracted at nine energies from $-2.7$ to $+2.7$ eV. It agrees with (6) within 0.05%, and a parabola fitted to $\kappa^2$ peaks at zero energy to the printed precision. The numerical output lists these values. At midgap the chain gives 3.4360 against 3.4367 nm⁻¹, the difference expected from $(\kappa_0a)^2/24=2\times10^{-4}$.

## (f) What happens if the two masses differ?

Add the same term $\alpha k^2$ to both diagonal elements of $H$. This is one simple way to break the symmetry, not the most general one.

**Solution.** The added term is a multiple of the unit matrix, so it shifts both energies:

$$E=\alpha k^2\pm\sqrt{\Delta^2+(\hbar vk)^2}.$$

Expanding at small $k$, with $2\Delta=E_g$, gives

$$\frac{\hbar^2}{2m_c}=\frac{(\hbar v)^2}{E_g}+\alpha,\qquad \frac{\hbar^2}{2m_v}=\frac{(\hbar v)^2}{E_g}-\alpha .$$

Both masses are taken positive. The sum and difference of these equations are

$$(\hbar v)^2=\frac{\hbar^2E_g}{4m_r},\qquad \alpha=\frac{\hbar^2}{4}\left(\frac1{m_c}-\frac1{m_v}\right),\qquad m_r=\frac{m_cm_v}{m_c+m_v}.$$

With $k=i\kappa$ the shift becomes $-\alpha\kappa^2$, and the determinant condition is

$$(E+\alpha\kappa^2)^2+(\hbar v\kappa)^2=\Delta^2. \tag{8}$$

For $\alpha\neq0$ this is a quadratic equation in $\kappa^2$. The product of its roots is $(E^2-\Delta^2)/\alpha^2$, which is negative in the gap, so exactly one root is positive at each energy, and it gives the tail. The negative root means a real $k$: far from the extremum, the term $\alpha k^2$ bends one band back through the gap. For the masses used below this happens only at $|k|>9$ nm⁻¹, more than 2.5 times $\kappa_0$ and far outside the range where an expansion in $k$ can be trusted. That root is an artefact of using the small-$k$ model too far out, and it is discarded.

The first square in (8) cannot be negative. Therefore $\hbar v\kappa\le\Delta$, with equality when $E=-\alpha\kappa^2$. The peak value is

$$\kappa_{\max}=\frac{\Delta}{\hbar v}=\frac{\sqrt{m_rE_g}}{\hbar},$$

and it occurs at

$$E_{\rm peak}=-\alpha\kappa_{\max}^2=-\frac{E_g}4\,m_r\left(\frac1{m_c}-\frac1{m_v}\right)=-\frac{E_g}{4}\,\frac{m_v-m_c}{m_v+m_c}. \tag{9}$$

This energy always lies within the gap. For equal masses $m_r=m/2$, and (6) returns. Otherwise the peak moves towards the heavier band. Near an edge $\kappa^2\simeq2m_{c,v}\delta/\hbar^2$, with $\delta$ the distance from that edge, so $\kappa^2$ rises more steeply on the heavier side.

To size the effect, let $\alpha=\hbar^2/2m_0$, the free-electron kinetic energy that the symmetric model leaves out, and hold $m_r$ at $0.15\,m_0$. The masses become $m_c=0.231\,m_0$ and $m_v=0.429\,m_0$. Then

$$E_{\rm peak}=-1.5\ \text{eV}\times\frac{0.429-0.231}{0.429+0.231}=-0.45\ \text{eV}.$$

The peak value remains 3.44 nm⁻¹, and the midgap value falls by 1.1% to 3.40 nm⁻¹. At fixed $m_r$, asymmetry thus moves the peak without changing its height. These mass pairs only size the effect and are not fitted to AlN; if the valence mass along $c$ is the lighter one, the peak moves above midgap instead. With masses of 0.2 and $0.6\,m_0$, which have the same $m_r$, the peak lies at $-0.75$ eV and the midgap value is 3.34 nm⁻¹.

## (g) How does the density at one energy decay when states of all in-plane wave vectors contribute?

Return to equal masses along $x$ and let $k_\parallel$ be the conserved in-plane wave number. Compare two models at $E=0$.

**Solution.** In an isotropic Dirac model, $k^2$ in (1) becomes $k^2+k_\parallel^2$. The substitution $k=i\kappa$ then gives $\kappa^2=\kappa_0^2+k_\parallel^2$ at $E=0$.

In the second model the valence band is flat in the plane, and the conduction edge rises by $\varepsilon=\hbar^2k_\parallel^2/2m$. The determinant condition becomes

$$(\hbar v\kappa)^2=(\Delta+\varepsilon-E)(\Delta+E).$$

At $E=0$, equation (2) gives

$$\kappa^2=\kappa_0^2+\frac{\varepsilon\Delta}{(\hbar v)^2}=\kappa_0^2+\frac{\hbar^2k_\parallel^2}{2m}\cdot\frac{E_g}{2}\cdot\frac{2m}{\hbar^2E_g}=\kappa_0^2+\tfrac12k_\parallel^2 .$$

At fixed $k_\parallel$ this second model peaks at $E=\varepsilon/2$, the middle of the local gap, rather than at $E=0$.

Both cases read $\kappa^2=\kappa_0^2+\beta k_\parallel^2$, with $\beta=1$ or $\tfrac12$. Suppose the metal supplies all $k_\parallel$ with equal weight at $x=0$. Since $k_\parallel dk_\parallel=\kappa\,d\kappa/\beta$, the density is

$$n(x)\propto\int_0^\infty k_\parallel e^{-2\kappa x}dk_\parallel=\frac1\beta\int_{\kappa_0}^\infty\kappa e^{-2\kappa x}d\kappa .$$

Integration by parts gives

$$n(x)\propto\frac{e^{-2\kappa_0x}}{\beta}\left(\frac{\kappa_0}{2x}+\frac1{4x^2}\right)=\frac{e^{-2\kappa_0x}}{4\beta x^2}(2\kappa_0x+1).$$

The local decay rate follows from the logarithm and does not depend on $\beta$:

$$-\frac{d\ln n}{dx}=2\kappa_0+\frac2x-\frac{2\kappa_0}{2\kappa_0x+1}. \tag{10}$$

For $\kappa_0x\gg1$ it tends to $2\kappa_0+1/x$, so $2\kappa_0$ is the asymptotic rate. At $x=0.5$ nm,

$$6.87+4.00-\frac{6.87}{4.44}=9.32\ \text{nm}^{-1},$$

which is 36% above $2\kappa_0=6.87$ nm⁻¹. Direct numerical sums for both models give the same 9.32 nm⁻¹. States with large $k_\parallel$ die out first, which makes the early decay faster. A metal whose states at this energy are confined to small $k_\parallel$ would show a smaller correction: cutting the sum at 6 nm⁻¹ gives 30% (isotropic) or 22% (flat valence), and cutting it at 3 nm⁻¹ gives 14% or 8%. All of this holds at the single energy $E=0$. Gap states summed over energy down to $E_v$ include tails with $\kappa\to0$, and their density falls much more slowly than $e^{-2\kappa_0x}$. The net charge also includes the states removed from the valence band, and it is not computed here.

## (h) How far can these numbers be trusted for a real AlN contact?

**Solution.** The two-band model suits the $c$ direction of AlN because the top valence band is mainly $p_z$-like and couples along $c$ to the $s$-like conduction band, giving light masses in both. The gap and mass used here are typical but rough. Changing the mass to 0.25 or $0.35\,m_0$ at fixed gap moves $\kappa_0$ to 3.14 or 3.71 nm⁻¹, about 9% down or 8% up. Among the effects sized here, the in-plane sum changes the decay rate near the interface most, provided the metal supplies states over a wide range of $k_\parallel$; for a narrow range its effect is comparable to the uncertainty in the mass. The density decay length is also shorter than a double layer, so the exponential describes the change from cell to cell, not the density within a cell.

Other corrections are smaller close to the metal. Lowering the gap by 0.1 eV, a rough thermal change, reduces $\kappa_0$ by 1.7% at fixed $v$. Moving $kT=0.026$ eV from midgap at 300 K changes $\kappa$ by 0.004%. In a field of 10 MV/cm, a rough breakdown scale, the potential energy changes by 0.15 eV over $\ell$; an energy shift of that size lowers $\kappa$ by 0.12%. The shift grows with distance, however: at 1 nm it is 1 eV, for which (6) gives a $\kappa$ about 6% below $\kappa_0$. These figures use (6) at the local energy. Solving the two-band equation with the linear potential gives somewhat larger changes: the density decay rate lies 0.5% below $2\kappa_0$ at $x=\ell$ and 8% below it at 1 nm. In so strong a field a single exponential therefore describes only the region close to the metal. A heavier valence band, with rough mass $3.5\,m_0$ and edge 0.2 eV below $E_v$, has a one-band midgap estimate of 17 nm⁻¹. This is too large for a parabolic band to be reliable: a one-band chain of period 0.25 nm with the same mass and depth gives 12 nm⁻¹. Both estimates are several times $\kappa_0$, so such a tail would not control the density far from the metal.

Real contacts can also contain defects, reacted layers and interface bonds with gap levels of their own, and the charge in the tails changes the potential. These effects are not sized here. The result gives the decay of the metal's tails in a clean crystal; a barrier height or a contact resistance would also require their amplitude, the interface charge and the doping.

## Numbers as computed

```
Band gap (rough, AlN): 6.0 eV
Band-edge mass along c (rough): 0.30 m0
hbar^2/m0: 0.07620 eV nm^2
hbar*v: 0.8729 eV nm
Masses from curvature, c and v: 0.3000 0.3000 m0
kappa0 from formula: 3.4367 1/nm = 0.1819 1/bohr
Density decay length at midgap: 0.1455 nm
E from midgap (eV), kappa from LDOS, kappa from formula (1/nm):
   -2.70  1.4980  1.4980
   -1.80  2.7490  2.7494
   -1.20  3.1493  3.1498
   -0.30  3.4188  3.4195
    0.00  3.4360  3.4367
    0.60  3.3667  3.3673
    1.50  2.9759  2.9763
    2.40  2.0619  2.0620
    2.70  1.4980  1.4980
Fine chain period: 0.02 nm
Shift of midgap kappa, period 0.04 to 0.02 nm: 0.00202 1/nm
Fitted peak energy: 0.00000 eV
Fitted peak kappa: 3.4361 1/nm
Isolated chain, level nearest midgap: 3.0031 eV
One-band kappa at midgap: 4.8603 1/nm
0.01 eV below Ec, two-band and one-band kappa: 0.2804 0.2806 1/nm
Lattice period (rough double layer): 0.25 nm
Lattice kappa at midgap, metals A and B: 3.3389 3.3389 1/nm
Lattice change of kappa0: -2.85 %
Midgap LDOS in cell 1, metals A and B: 0.0396 0.0146 1/eV
Midgap LDOS in cell 5, metals A and B: 4.979e-05 1.833e-05 1/eV
Free-electron term, masses c and v: 0.231 0.429 m0
  peak energy: -0.450 eV
  kappa at peak and at midgap: 3.4367 3.3995 1/nm
Stronger asymmetry, masses c and v: 0.200 0.600 m0
  peak energy: -0.750 eV
  kappa at peak and at midgap: 3.4367 3.3396 1/nm
Distance for in-plane sum: 0.50 nm
Density decay rate there, k_par=0 only: 6.873 1/nm
  summed, isotropic and flat valence: 9.324 9.324 1/nm
  summed, formula: 9.324 1/nm
kappa0 for mass 0.25 m0: 3.1373 1/nm
kappa0 for mass 0.35 m0: 3.7121 1/nm
Gap lowered by 0.1 eV at fixed v, change of kappa0: -1.67 %
kT at 300 K: 0.02585 eV
Change of kappa at kT from midgap: -0.0037 %
Field (rough breakdown scale): 10 MV/cm
  energy drop over decay length: 0.1455 eV
  change of kappa for that shift: -0.118 %
Heavy band (rough), mass and depth below Ev: 3.5 m0 0.2 eV
  its one-band kappa at midgap: 17.15 1/nm
```
